# Bulk and surface scattering in a film: why the resistivities superadd: a program that tests the result

```python
# Result under test: in a metal film whose subband n relaxes at the rate
# b + g_n (b constant from the bulk, g_n = alpha*n^2 from rough walls),
#     rho(b + g) >= rho(b) + rho(g),
# with equality only for b = 0, smooth walls (alpha = 0) or a single
# occupied subband.
# Symbols (atomic units inside the program, hbar = e = m = 1):
#   d thickness, kf Fermi wavenumber, k_n in-plane Fermi wavenumber of
#   subband n, N occupied subbands, S = pi*Delta^2*Lambda^2 roughness
#   strength (height Delta, correlation length Lambda, two equal walls),
#   H(b) = 1/<1/(b+g)> effective rate, averaged with subband densities.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10        # angstrom
RHO_UNIT = sc.hbar / sc.e**2 * BOHR * 1e-10 * 1e8            # microohm cm
pi = np.pi


def surface_coefficient(d, count, strength):
    square_sum = count * (count + 1) * (2 * count + 1) / 6
    return 2 * pi**4 * strength * square_sum / d**6


def effective_rate(weights, rates):
    return np.sum(weights) / np.sum(weights / rates)


def film_fermi(density, d):
    for count in range(1, 2000):
        square_sum = count * (count + 1) * (2 * count + 1) / 6
        kf = np.sqrt((2 * pi * density * d
                      + (pi / d)**2 * square_sum) / count)
        if count < kf * d / pi <= count + 1:
            return count, kf
    raise RuntimeError("no consistent subband count")


# --- Test: matrix element of a displaced hard wall, from overlaps ---
nodes, gl_weights = np.polynomial.legendre.leggauss(200)
width, shift = 1.7, 1e-5
z = 0.5 * width * (nodes + 1)
wz = 0.5 * width * gl_weights


def box_state(n, z, d):
    return np.sqrt(2 / d) * np.sin(n * pi * z / d)


for n, m in [(1, 2), (2, 5), (3, 7), (6, 4)]:
    overlap = np.sum(wz * box_state(n, z, width)
                     * box_state(m, z, width + shift))
    gap = pi**2 * (m**2 - n**2) / (2 * width**2)
    element = gap * overlap / shift
    formula = -(-1)**(n + m) * pi**2 * n * m / width**3
    assert abs(element / formula - 1) < 1e-3

# --- Test: point scatterers in the bulk give the same rate for all n ---
total_profile = sum(box_state(m, z, width)**2 for m in range(1, 9))
for n in range(1, 9):
    value = np.sum(wz * box_state(n, z, width)**2 * total_profile)
    assert abs(value * width / 8.5 - 1) < 1e-10

# --- Test: golden rule summed over a grid of final wavevectors ---
d_test, energy, smear = 20.0, 0.25, 0.01
axis = np.linspace(-0.85, 0.85, 851)
cell = (axis[1] - axis[0])**2
kinetic = 0.5 * (axis[:, None]**2 + axis[None, :]**2)
for n in (1, 3):
    rate = 0.0
    for m in range(1, 7):
        mismatch = energy - (pi * m / d_test)**2 / 2 - kinetic
        delta = np.exp(-0.5 * (mismatch / smear)**2)
        delta /= smear * np.sqrt(2 * pi)
        element = pi**2 * n * m / d_test**3
        rate += 2 * 2 * pi * element**2 * delta.sum() * cell / (2 * pi)**2
    # four subbands lie below the test energy; unit roughness strength
    assert abs(rate / (surface_coefficient(d_test, 4, 1.0) * n**2) - 1) < 2e-3

# --- Test: inequality and its ceiling for random weights and rates ---
rng = np.random.default_rng(4)
for trial in range(500):
    size = rng.integers(2, 30)
    w = rng.random(size) + 1e-3
    g = 10**rng.uniform(-3, 2, size)
    b = 10**rng.uniform(-3, 2)
    h = effective_rate(w, b + g)
    assert h >= (b + effective_rate(w, g)) * (1 - 1e-12)
    assert h <= (b + np.sum(w * g) / np.sum(w)) * (1 + 1e-12)
for count in range(1, 60):
    n = np.arange(1, count + 1)
    w = (count + 0.5)**2 - n**2
    excess = effective_rate(w, 1.0 + n**2) - 1 - effective_rate(w, n**2)
    assert abs(excess) < 1e-12 if count == 1 else excess > 1e-3

# --- Test: many-subband estimate of the surface-only effective rate ---
n = np.arange(1, 4001.0)
estimate = 4 * 4000 / pi**2
assert abs(effective_rate(4000.5**2 - n**2, n**2) / estimate - 1) < 3e-3

# --- Worked example: rough values in the regime of a copper film ---
cell_A, d_A, height_A, corr_A = 3.6, 100.0, 0.5, 1.5
bulk_eV = 0.026
density = 4 / (cell_A / BOHR)**3
d = d_A / BOHR
strength = pi * (height_A / BOHR)**2 * (corr_A / BOHR)**2
bulk = bulk_eV / HARTREE
N, kf = film_fermi(density, d)
n = np.arange(1, N + 1)
kn = np.sqrt(kf**2 - (pi * n / d)**2)
weights = kn**2 / (2 * pi)
alpha = surface_coefficient(d, N, strength)
surface = alpha * n**2


def rho(rates):
    return RHO_UNIT * effective_rate(weights, rates) / density


rho_b = rho(bulk + 0 * surface)
rho_s = rho(surface)
rho_t = rho(bulk + surface)
excess = rho_t - rho_b - rho_s
ceiling = rho_b + RHO_UNIT * np.average(surface, weights=weights) / density
assert excess > 0 and rho_t < ceiling


# --- Test: excess equals the integrated relative variance of the times ---
def relative_variance(beta):
    tau = 1 / (beta + surface)
    mean = np.average(tau, weights=weights)
    return np.average((tau - mean)**2, weights=weights) / mean**2


edges = [0, alpha, 10 * alpha, 100 * alpha, bulk]
edges = sorted(e for e in edges if e <= bulk)
integral = sum(quad(relative_variance, lo, hi, epsabs=0, epsrel=1e-9)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))
assert abs(RHO_UNIT * integral / density / excess - 1) < 1e-6


def low_share(rates, lowest):
    current = weights / rates
    return current[:lowest].sum() / current.sum()


assert low_share(surface, 1) > low_share(bulk + surface, 1)


# --- Kubo conductivity from spectral functions (no vertex correction) ---
def kubo_diagonal(rates, step, top):
    eps = np.arange(0, top, step)
    total = 0.0
    for k, g in zip(kn, rates):
        spectral = (g / 2) / ((eps - k**2 / 2)**2 + g**2 / 4)
        total += np.sum(eps * spectral**2) * step
    return RHO_UNIT / (total / (pi**2 * d))


# Weak scattering: the Kubo integral must give the sum over subbands.
weak = 0.05 * (bulk + surface)
assert abs(kubo_diagonal(weak, 1e-5, 0.8) / rho(weak) - 1) < 0.01

rho_broad = kubo_diagonal(bulk + surface, 2e-4, 0.8)
parity = 0.5 * (1 + (-1.0)**(n[:, None] + n[None, :]))
rate_matrix = bulk * np.eye(N) + alpha * np.outer(n, n) * parity
base = np.diag(kn**2 / 2) + 0.5j * rate_matrix
total = 0.0
for eps in np.arange(0, 0.8, 2e-4):
    spectral = np.linalg.inv(base - eps * np.eye(N)).imag
    total += eps * np.sum(spectral * spectral.T) * 2e-4
rho_mixed = RHO_UNIT / (total / (pi**2 * d))


# --- Correlated roughness: full collision matrix by angular quadrature ---
def collision_matrix(corr, strength):
    angle = 2 * pi * (np.arange(192) + 0.5) / 192
    k1, k2 = kn[:, None, None], kn[None, :, None]
    q2 = k1**2 + k2**2 - 2 * k1 * k2 * np.cos(angle)
    power = strength * np.exp(-q2 * corr**2 / 4)
    pref = 2 * pi**4 * np.outer(n, n)**2 / d**6
    out = pref * power.mean(axis=2)
    back = pref * (power * np.cos(angle)).mean(axis=2)
    return np.diag(out.sum(axis=1)) - back


def rho_matrix(matrix):
    sigma = kn @ np.linalg.solve(matrix, kn) / (2 * pi * d)
    return RHO_UNIT / sigma


# Short correlation length at fixed strength must restore the n^2 law.
short = collision_matrix(1e-3, strength)
assert np.max(np.abs(short - np.diag(surface))) < 1e-5 * surface[-1]
assert abs(rho_matrix(short) / rho_s - 1) < 1e-3

correlated = []
for length_A in (corr_A, 10.0):
    length = length_A / BOHR
    s = pi * (height_A / BOHR)**2 * length**2
    matrix = collision_matrix(length, s)
    only = rho_matrix(matrix)
    both = rho_matrix(matrix + bulk * np.eye(N))
    assert both > only + rho_b
    correlated.append((length_A, only, both, both - only - rho_b))

# --- Thermal smearing at 300 K, chemical potential held fixed ---
kT = sc.k * 300 / sc.e / HARTREE
x = np.linspace(-15, 15, 1501)
thermal = 1 / (4 * np.cosh(x / 2)**2)
thermal /= thermal.sum()
sigma_T = np.zeros(3)
for xi, wt in zip(x, thermal):
    k_here = np.sqrt(kf**2 + 2 * xi * kT)
    count = int(k_here * d / pi)
    j = np.arange(1, count + 1)
    sheet = (k_here**2 - (pi * j / d)**2) / (2 * pi * d)
    g = surface_coefficient(d, count, strength) * j**2
    sigma_T += wt * np.array([np.sum(sheet / r)
                              for r in (bulk + 0 * g, g, bulk + g)])
rho_T = RHO_UNIT / sigma_T
assert rho_T[2] > rho_T[0] + rho_T[1]

# --- Rough grain-boundary rate, grain size equal to the thickness ---
reflection = 0.3
grain_eV = 2 * reflection * kf / d * HARTREE

# --- Printed numbers ---
print(f"cubic cell edge (4 electrons): {cell_A:.1f} angstrom")
print(f"electron density: {density / BOHR**3:.4f} per cubic angstrom")
print(f"thickness: {d_A:.0f} angstrom = {d_A / 10:.0f} nm")
print(f"roughness height: {height_A:.1f} angstrom")
print(f"roughness correlation length: {corr_A:.1f} angstrom")
print(f"bulk rate hbar/tau: {bulk_eV:.3f} eV")
print(f"occupied subbands N: {N}")
print(f"Fermi wavenumber: {kf / BOHR:.3f} per angstrom")
print(f"Fermi energy above film bottom: {kf**2 / 2 * HARTREE:.2f} eV")
print(f"bulk mean free path: {kf / bulk * BOHR:.0f} angstrom")
print(f"surface rate, n=1: {alpha * HARTREE:.3e} eV")
print(f"surface rate, n=N: {surface[-1] * HARTREE:.4f} eV")
h0 = effective_rate(weights, surface)
ht = effective_rate(weights, bulk + surface)
print(f"effective rate, surface only: {h0 * HARTREE:.5f} eV")
print(f"many-subband estimate of it: "
      f"{4 * alpha * N / pi**2 * HARTREE:.5f} eV")
print(f"effective rate, both: {ht * HARTREE:.5f} eV")
print(f"resistivity, bulk only: {rho_b:.3f} microohm cm")
print(f"resistivity, surface only: {rho_s:.4f} microohm cm")
print(f"sum of the two: {rho_b + rho_s:.3f} microohm cm")
print(f"resistivity, both: {rho_t:.3f} microohm cm")
print(f"excess over the sum: {excess:.3f} microohm cm")
print(f"ratio both/sum: {rho_t / (rho_b + rho_s):.3f}")
print(f"ceiling for both: {ceiling:.3f} microohm cm")
for lowest in (1, 3):
    print(f"current share of lowest {lowest}: surface only "
          f"{100 * low_share(surface, lowest):.1f} %, both "
          f"{100 * low_share(bulk + surface, lowest):.1f} %")
previous = 0.0
for factor in (0.1, 1.0, 10.0):
    b = factor * bulk
    alone = rho(b + 0 * surface)
    both = rho(b + surface)
    extra = both - alone - rho_s
    assert extra > previous
    previous = extra
    print(f"bulk rate {b * HARTREE:.4f} eV: sum {alone + rho_s:.3f}, "
          f"both {both:.3f}, excess {extra:.3f} microohm cm")
print("neglected effects:")
print(f"kf*height: {kf * height_A / BOHR:.2f}, "
      f"kf*correlation length: {kf * corr_A / BOHR:.2f} (no unit)")
for length_A, only, both, extra in correlated:
    print(f"correlated walls, {length_A:.1f} angstrom: surface {only:.4f}, "
          f"both {both:.3f}, excess {extra:.3f} microohm cm")
print(f"300 K smearing: both {rho_T[2]:.3f}, excess "
      f"{rho_T[2] - rho_T[0] - rho_T[1]:.3f} microohm cm")
print(f"level broadening kept: both {rho_broad:.3f} microohm cm")
print(f"broadening and occupied-subband mixing kept: both {rho_mixed:.3f} microohm cm")
spacing = (pi / d)**2 / 2 * HARTREE
print(f"subband spacing, 1 to 2: {3 * spacing:.4f} eV")
print(f"subband spacing, N-1 to N: {(2 * N - 1) * spacing:.3f} eV")
print(f"grain reflection probability: {reflection:.1f} (no unit)")
print(f"rough grain-boundary rate: {grain_eV:.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
cubic cell edge (4 electrons): 3.6 angstrom
electron density: 0.0857 per cubic angstrom
thickness: 100 angstrom = 10 nm
roughness height: 0.5 angstrom
roughness correlation length: 1.5 angstrom
bulk rate hbar/tau: 0.026 eV
occupied subbands N: 43
Fermi wavenumber: 1.372 per angstrom
Fermi energy above film bottom: 7.17 eV
bulk mean free path: 402 angstrom
surface rate, n=1: 7.197e-05 eV
surface rate, n=N: 0.1331 eV
effective rate, surface only: 0.00129 eV
many-subband estimate of it: 0.00125 eV
effective rate, both: 0.04261 eV
resistivity, bulk only: 1.635 microohm cm
resistivity, surface only: 0.0810 microohm cm
sum of the two: 1.716 microohm cm
resistivity, both: 2.680 microohm cm
excess over the sum: 0.964 microohm cm
ratio both/sum: 1.562
ceiling for both: 3.392 microohm cm
current share of lowest 1: surface only 62.5 %, both 5.7 %
current share of lowest 3: surface only 85.0 %, both 16.9 %
bulk rate 0.0026 eV: sum 0.244, both 0.628, excess 0.383 microohm cm
bulk rate 0.0260 eV: sum 1.716, both 2.680, excess 0.964 microohm cm
bulk rate 0.2600 eV: sum 16.431, both 17.938, excess 1.507 microohm cm
neglected effects:
kf*height: 0.69, kf*correlation length: 2.06 (no unit)
correlated walls, 1.5 angstrom: surface 0.0270, both 2.038, excess 0.376 microohm cm
correlated walls, 10.0 angstrom: surface 0.0143, both 1.680, excess 0.030 microohm cm
300 K smearing: both 2.681, excess 0.965 microohm cm
level broadening kept: both 2.680 microohm cm
broadening and occupied-subband mixing kept: both 2.629 microohm cm
subband spacing, 1 to 2: 0.0113 eV
subband spacing, N-1 to N: 0.320 eV
grain reflection probability: 0.3 (no unit)
rough grain-boundary rate: 0.063 eV
done: every assertion held
```
